# Flygare's Relation for the Quadrupole Moment of a Linear Molecule: a program that tests the result

```python
"""Flygare's relation for a neutral closed-shell linear molecule (axis z):

    Theta = e*g*I/m_p - (4*m_e/e)*(xi_parallel - xi_perpendicular)

Theta: quadrupole moment sum q(z^2-x^2) about the centre of mass
g:     rotational g factor, moment = g*mu_N*J/hbar
I:     moment of inertia, I = hbar/(4*pi*B), B = rotational constant in Hz
xi:    magnetizability, field energy = -xi*field^2/2
The test model has three positive charges on a line and two interacting
electrons in a harmonic potential carried by the nuclear framework.
Model calculations use atomic units (hbar = m_e = e = 1).
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy import constants as const

e, m_e, m_p, hbar = const.e, const.m_e, const.m_p, const.hbar
a0 = const.physical_constants["Bohr radius"][0]
amu = const.atomic_mass
debye_angstrom = 1e-21 / const.c * 1e-10

# Model framework: positions in bohr, charges in e, masses in proton masses.
sites = np.array([-2.2, 0.0, 3.0])
charges = np.array([0.7, 0.4, 0.9])
electron_site = 0.4
k_perp, k_axis, repulsion = 1.44, 0.49, 0.10
stiffness = (np.kron(np.eye(2), np.diag([k_perp, k_perp, k_axis]))
             - repulsion * np.kron([[1, -1], [-1, 1]], np.eye(3)))
values, vectors = np.linalg.eigh(stiffness)
position_cov = 0.5 * (vectors / np.sqrt(values)) @ vectors.T
momentum_cov = 0.5 * (vectors * np.sqrt(values)) @ vectors.T
symplectic = np.block([[np.zeros((6, 6)), np.eye(6)],
                       [-np.eye(6), np.zeros((6, 6))]])


def ground_energy(field, center, keep_square=True):
    """Exact ground energy of the quadratic Hamiltonian in a uniform field."""
    bx, by, bz = field
    w = 0.5 * np.array([[0, -bz, by], [bz, 0, -bx], [-by, bx, 0]])
    w = np.kron(np.eye(2), w)
    upper = stiffness + (w.T @ w if keep_square else 0.0)
    matrix = np.block([[upper, w.T], [w, np.eye(6)]])
    r0 = np.tile([0.0, 0.0, center], 2)
    linear = np.concatenate([-stiffness @ r0, np.zeros(6)])
    classical = (0.5 * r0 @ stiffness @ r0
                 - 0.5 * linear @ np.linalg.solve(matrix, linear))
    lower = np.linalg.cholesky(matrix)
    modes = np.linalg.eigvalsh(1j * lower.T @ symplectic @ lower)
    return classical + 0.25 * np.sum(np.abs(modes))


def magnetizability(axis, center, keep_square=True):
    """Minus the second field derivative, five-point difference."""
    h = 0.01
    unit = np.eye(3)[axis]
    weights = {-2: -1, -1: 16, 0: -30, 1: 16, 2: -1}
    total = sum(c * ground_energy(n * h * unit, center, keep_square)
                for n, c in weights.items())
    return -total / (12 * h**2)


def dragged_angular_momentum(center):
    """<L_x>/omega from laboratory-frame dynamics in a turning potential."""
    omega, tau = 1e-3, 8.0
    r0 = np.tile([0.0, 0.0, center], 2)
    covariance = np.block([[position_cov, np.zeros((6, 6))],
                           [np.zeros((6, 6)), momentum_cov]])
    start = np.concatenate([r0, np.zeros(6), covariance.ravel()])

    def rate(t, state):
        angle = 0.5 * omega * (t + tau * np.logaddexp(t / tau, -t / tau))
        c, s = np.cos(angle), np.sin(angle)
        turn = np.kron(np.eye(2), np.array([[1, 0, 0], [0, c, -s], [0, s, c]]))
        k = turn @ stiffness @ turn.T
        flow = np.zeros((12, 12))
        flow[:6, 6:] = np.eye(6)
        flow[6:, :6] = -k
        mean, cov = state[:12], state[12:].reshape(12, 12)
        dmean = flow @ mean
        dmean[6:] += k @ (turn @ r0)
        half = flow @ cov
        return np.concatenate([dmean, (half + half.T).ravel()])

    run = solve_ivp(rate, (-8 * tau, 8 * tau), start, method="DOP853",
                    rtol=1e-12, atol=1e-14, t_eval=[8 * tau])
    assert run.success
    mean = run.y[:12, -1]
    moments = run.y[12:, -1].reshape(12, 12) + np.outer(mean, mean)
    total = sum(moments[3 * i + 1, 6 + 3 * i + 2]
                - moments[3 * i + 2, 6 + 3 * i + 1] for i in range(2))
    return total / omega


def oscillator_sum(mass, wy, wz, center):
    """Explicit sum over states of |<n|L_x|0>|^2/(E_n-E_0)."""
    size = 6
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    q, p = lower + lower.T, 1j * (lower.T - lower)
    y, py = q / np.sqrt(2 * mass * wy), p * np.sqrt(mass * wy / 2)
    z = center * np.eye(size) + q / np.sqrt(2 * mass * wz)
    pz = p * np.sqrt(mass * wz / 2)
    column = (np.kron(y, pz) - np.kron(py, z))[:, 0]
    n = np.arange(size)
    gaps = (wy * n[:, None] + wz * n[None, :]).ravel()
    return np.sum(np.abs(column[1:])**2 / gaps[1:])


def study(masses):
    """All model quantities with the origin at the nuclear centre of mass."""
    com = np.sum(masses * sites) / np.sum(masses)
    z, center = sites - com, electron_site - com
    x2 = position_cov[0, 0] + position_cov[3, 3]
    z2 = position_cov[2, 2] + position_cov[5, 5] + 2 * center**2
    dragged = dragged_angular_momentum(center)
    nuclear = np.sum(charges * z**2)
    return dict(com=com, center=center, x2=x2, z2=z2, dragged=dragged,
                nuclear=nuclear, inertia=np.sum(masses * z**2),
                g_inertia=nuclear - dragged,
                theta=nuclear - z2 + x2,
                dipole=np.sum(charges * z) - 2 * center,
                xi_perp=magnetizability(0, center),
                xi_par=magnetizability(2, center),
                xi_para=magnetizability(0, center, False))


def flygare_si(g, rotational_constant, anisotropy):
    inertia = hbar / (4 * np.pi * rotational_constant)
    return e * g * inertia / m_p, -4 * m_e / e * anisotropy


masses = np.array([16.0, 12.0, 32.0])
heavier = np.array([16.0, 12.0, 36.0])
one, two = study(masses), study(heavier)
assert abs(np.sum(charges) - 2) < 1e-12

# Sum over states against the dynamics and the field energies.
state_sum = (oscillator_sum(2.0, np.sqrt(k_perp), np.sqrt(k_axis), one["center"])
             + oscillator_sum(0.5, np.sqrt(k_perp - 2 * repulsion),
                              np.sqrt(k_axis - 2 * repulsion), 0.0))
assert abs(one["dragged"] - 2 * state_sum) < 1e-4
assert abs(one["xi_para"] - state_sum / 2) < 1e-6
xi_dia = -(one["x2"] + one["z2"]) / 4
assert abs(one["xi_perp"] - xi_dia - state_sum / 2) < 1e-6
assert abs(one["xi_par"] + one["x2"] / 2) < 1e-6

# Flygare's relation: charge distribution against dynamics and field energies.
relation = []
for case in (one, two):
    predicted = case["g_inertia"] - 4 * (case["xi_par"] - case["xi_perp"])
    relation.append(predicted)
    assert abs(predicted - case["theta"]) < 1e-4

# Isotopic substitution moves the origin but not the charges.
shift = two["com"] - one["com"]
recovered_dipole = (one["g_inertia"] - two["g_inertia"]) / (2 * shift)
assert abs(one["xi_perp"] - two["xi_perp"]) < 1e-6
assert abs(two["theta"] - one["theta"] + 2 * one["dipole"] * shift) < 1e-10
assert abs(recovered_dipole - one["dipole"]) < 1e-3
added, mass_sum = np.sum(heavier - masses), np.sum(masses)
arm = sites[2] - one["com"]
assert abs(shift - added * arm / (mass_sum + added)) < 1e-12
inertia_gain = mass_sum * added / (mass_sum + added) * arm**2
assert abs(two["inertia"] - one["inertia"] - inertia_gain) < 1e-10

# The SI form, fed with the model's spectroscopic constants.
g_model = one["g_inertia"] / one["inertia"]
B_model = hbar / (4 * np.pi * one["inertia"] * m_p * a0**2)
aniso_model = (one["xi_par"] - one["xi_perp"]) * e**2 * a0**2 / m_e
theta_model_si = sum(flygare_si(g_model, B_model, aniso_model))
assert abs(theta_model_si / (e * a0**2) - one["theta"]) < 1e-4

# Worked example with round model parameters.
g, B, anisotropy = -0.030, 6.0e9, -1.5e-28
inertia = hbar / (4 * np.pi * B)
rotation_term, magnetic_term = flygare_si(g, B, anisotropy)
theta = rotation_term + magnetic_term
theta_wrong = sum(flygare_si(-g, B, anisotropy))
change_g = sum(flygare_si(g + 1e-4, B, anisotropy)) - theta
change_xi = sum(flygare_si(g, B, 1.01 * anisotropy)) - theta

# Isotopologue: extra mass on an atom at z_a, dipole along +z or -z.
M, extra, z_a, dipole = 60 * amu, 2 * amu, 1.0e-10, 2.0e-30
d = extra * z_a / (M + extra)
inertia_2 = inertia + M * extra / (M + extra) * z_a**2
B_2 = hbar / (4 * np.pi * inertia_2)
g_plus, g_minus = [(g * inertia - 2 * m_p * s * dipole * d / e) / inertia_2
                   for s in (1, -1)]
theta_plus = sum(flygare_si(g_plus, B_2, anisotropy))
assert abs(theta_plus - theta + 2 * dipole * d) < 1e-9 * abs(theta)

print("TEST MODEL (atomic units unless stated)")
print("site positions (bohr):", sites, " charges (e):", charges)
print("masses (m_p):", masses, " isotopologue:", heavier)
print(f"electron binding centre = {electron_site:.2f} bohr")
print(f"k_perp, k_axis, repulsion = {k_perp}, {k_axis}, {repulsion} hartree/bohr^2")
print(f"centre of mass = {one['com']:.5f} bohr")
print(f"nuclear sum Z z^2 = {one['nuclear']:.5f} e bohr^2")
print(f"electronic sum <x^2> = {one['x2']:.5f} bohr^2")
print(f"electronic sum <z^2> = {one['z2']:.5f} bohr^2")
print(f"S from sum over states = {state_sum:.5f} a.u.")
print(f"<L_x>/omega from dynamics = {one['dragged']:.5f} a.u.")
print(f"xi_perp diamagnetic part = {xi_dia:.5f} a.u.")
print(f"xi_perp paramagnetic part = {one['xi_para']:.5f} a.u.")
print(f"xi_perp from field energy = {one['xi_perp']:.5f} a.u.")
print(f"xi_parallel from field energy = {one['xi_par']:.5f} a.u.")
print(f"g I/m_p from dynamics = {one['g_inertia']:.5f} bohr^2")
print(f"g factor = {g_model:.6f} (dimensionless)")
print(f"Theta from charges = {one['theta']:.5f} e bohr^2")
print(f"Theta from Flygare relation = {relation[0]:.5f} e bohr^2")
print(f"isotopologue: centre-of-mass shift = {shift:.5f} bohr")
print(f"isotopologue: Theta from charges = {two['theta']:.5f} e bohr^2")
print(f"isotopologue: Theta from relation = {relation[1]:.5f} e bohr^2")
print(f"dipole from charges = {one['dipole']:.5f} e bohr")
print(f"dipole from two g factors = {recovered_dipole:.5f} e bohr")
print("WORKED EXAMPLE (round model parameters)")
print(f"g = {g:.3f} (dimensionless)")
print(f"B = {B/1e9:.2f} GHz")
print(f"xi_parallel - xi_perp = {anisotropy:.3e} J/T^2")
print(f"moment of inertia = {inertia:.4e} kg m^2")
print(f"rotational term = {rotation_term:.4e} C m^2")
print(f"magnetizability term = {magnetic_term:.4e} C m^2")
print(f"Theta = {theta:.4e} C m^2")
print(f"Theta converted = {theta/debye_angstrom:.3f} debye angstrom")
print(f"Theta with wrong sign of g = {theta_wrong:.4e} C m^2")
print(f"change of Theta for g + 0.0001 = {change_g:.3e} C m^2")
print(f"change of Theta for anisotropy x 1.01 = {change_xi:.3e} C m^2")
print(f"relative size of that last change = {100*abs(change_xi/theta):.2f} percent")
print(f"isotope: original mass = {M/amu:.1f} u, added mass = {extra/amu:.1f} u")
print(f"isotope: atom position z_a = {z_a*1e12:.1f} pm")
print(f"isotope: dipole magnitude = {dipole:.2e} C m")
print(f"isotope: centre-of-mass shift = {d*1e12:.4f} pm")
print(f"isotope: new moment of inertia = {inertia_2:.4e} kg m^2")
print(f"isotope: new B = {B_2/1e9:.4f} GHz")
print(f"isotope: g for dipole along +z = {g_plus:.6f} (dimensionless)")
print(f"isotope: g for dipole along -z = {g_minus:.6f} (dimensionless)")
print(f"isotope: Theta for dipole along +z = {theta_plus:.4e} C m^2")
print("success")
```

It prints:

```
TEST MODEL (atomic units unless stated)
site positions (bohr): [-2.2  0.   3. ]  charges (e): [0.7 0.4 0.9]
masses (m_p): [16. 12. 32.]  isotopologue: [16. 12. 36.]
electron binding centre = 0.40 bohr
k_perp, k_axis, repulsion = 1.44, 0.49, 0.1 hartree/bohr^2
centre of mass = 1.01333 bohr
nuclear sum Z z^2 = 11.19076 e bohr^2
electronic sum <x^2> = 0.86568 bohr^2
electronic sum <z^2> = 2.39512 bohr^2
S from sum over states = 0.49878 a.u.
<L_x>/omega from dynamics = 0.99757 a.u.
xi_perp diamagnetic part = -0.81520 a.u.
xi_perp paramagnetic part = 0.24939 a.u.
xi_perp from field energy = -0.56581 a.u.
xi_parallel from field energy = -0.43284 a.u.
g I/m_p from dynamics = 10.19319 bohr^2
g factor = 0.033549 (dimensionless)
Theta from charges = 9.66132 e bohr^2
Theta from Flygare relation = 9.66131 e bohr^2
isotopologue: centre-of-mass shift = 0.12417 bohr
isotopologue: Theta from charges = 9.57192 e bohr^2
isotopologue: Theta from relation = 9.57191 e bohr^2
dipole from charges = 0.36000 e bohr
dipole from two g factors = 0.36000 e bohr
WORKED EXAMPLE (round model parameters)
g = -0.030 (dimensionless)
B = 6.00 GHz
xi_parallel - xi_perp = -1.500e-28 J/T^2
moment of inertia = 1.3987e-45 kg m^2
rotational term = -4.0193e-39 C m^2
magnetizability term = 3.4114e-39 C m^2
Theta = -6.0791e-40 C m^2
Theta converted = -1.822 debye angstrom
Theta with wrong sign of g = 7.4307e-39 C m^2
change of Theta for g + 0.0001 = 1.340e-41 C m^2
change of Theta for anisotropy x 1.01 = 3.411e-41 C m^2
relative size of that last change = 5.61 percent
isotope: original mass = 60.0 u, added mass = 2.0 u
isotope: atom position z_a = 100.0 pm
isotope: dipole magnitude = 2.00e-30 C m
isotope: centre-of-mass shift = 3.2258 pm
isotope: new moment of inertia = 1.4308e-45 kg m^2
isotope: new B = 5.8652 GHz
isotope: g for dipole along +z = -0.029420 (dimensionless)
isotope: g for dipole along -z = -0.029232 (dimensionless)
isotope: Theta for dipole along +z = -6.2081e-40 C m^2
success
```
